**Uniform and sequential reversal of a row of bistable cells**

The program studies $N$ cells with double-well energy $W(p)$, neighbour coupling $k$ and field energy $F$. With $b$ the barrier of one cell in the field and $w$ the energy of a sharp boundary, uniform reversal costs $Nb$, while the lowest barrier $B$ over all paths obeys $b\le B\le b+w$. For two and three cells, the program asserts these bounds against a grid search that assumes no route, over several couplings and fields. It also asserts that relaxed saddles joined by downhill flow agree with that search, and that block, ring and sheet paths respect their own bounds. For 20 cells the output gives 8.12 eV for uniform reversal and 0.43 eV for sequential reversal; only the first changes with row length. Strong-coupling cases show that two cells can prefer uniform reversal while three cells with the same coupling do not. The program also estimates the dipole tail, the field for barrierless uniform reversal, tunnelling and thermal times for a single barrier, which are not times for full reversal of the row. These estimates use rough inputs and do not predict device speed or retention.

## Verification by program

```python
"""
Result under test: a row of N bistable cells with free ends has energy
  E = sum W(p_i) + (k/2) sum (p_{i+1}-p_i)^2,  W(p) = Eb (1-p^2)^2 - F p.
With wells p_minus, p_plus, top p_top, b = W(p_top)-W(p_minus) and
w = (k/2)(p_plus-p_minus)^2, uniform reversal costs N b, while the lowest
barrier B over all paths obeys b <= B <= b + w for every N.
Energies are in eV; p is dimensionless; F = cell dipole times electric field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import label

# Round inputs: polarization and field are in the regime of ferroelectric
# hafnia; the cell barrier Eb and coupling k0 are assumed values
Eb = 0.50                 # eV, one-cell barrier at zero field
k0 = 0.05                 # eV, coupling of neighbouring cells
side_nm = 0.5             # cell side
pol_uC_cm2 = 50.0         # cell polarization
field_MV_cm = 2.5         # applied field
breakdown_MV_cm = 5.0     # rough breakdown field
eps_r = 30.0              # rough relative permittivity
shift_nm = 0.03           # rough oxygen shift per unit p
n_oxygen = 4              # rough number of moving oxygen atoms per cell
N0 = 20
T_room, T_hot = 300.0, 358.0

q = const.e
side = side_nm * 1e-9
dipole = pol_uC_cm2 * 1e-2 * side**3
F0 = dipole * field_MV_cm * 1e8 / q


def W(p, F):
    return Eb * (1 - p**2)**2 - F * p


def curvature(p):
    return Eb * (12 * p**2 - 4)


def wells(F):
    return np.sort(np.roots([4 * Eb, 0.0, -4 * Eb, -F]).real)


def scales(k, F):
    lo, top, hi = wells(F)
    return W(top, F) - W(lo, F), 0.5 * k * (hi - lo)**2


def energy(p, k, F, ring=False):
    total = W(p, F).sum(-1) + 0.5 * k * (np.diff(p, axis=-1)**2).sum(-1)
    if ring:
        total = total + 0.5 * k * (p[..., 0] - p[..., -1])**2
    return total


def block_path(n, block, F):
    """Cells switch in successive blocks; each block moves as one."""
    lo, top, hi = wells(F)
    sweep = np.sort(np.append(np.linspace(lo, hi, 401), top))
    state, frames = np.full(n, lo), []
    for first in range(0, n, block):
        part = np.tile(state, (len(sweep), 1))
        part[:, first:first + block] = sweep[:, None]
        frames.append(part)
        state[first:first + block] = hi
    return np.concatenate(frames)


def path_barrier(path, k, F, ring=False):
    e = energy(path, k, F, ring)
    return e.max() - e[0]


def lowest_barrier(n, k, F, points):
    """Lowest level at which start and end join on a grid; no route assumed."""
    lo, _, hi = wells(F)
    axes = np.meshgrid(*[np.linspace(lo, hi, points)] * n, indexing="ij")
    e = energy(np.stack(axes, -1), k, F)
    e = e - e[(0,) * n]
    low, high = 0.0, e.max()
    for _ in range(22):
        mid = 0.5 * (low + high)
        parts, _count = label(e <= mid, structure=np.ones((3,) * n))
        first, last = parts[(0,) * n], parts[(-1,) * n]
        if first > 0 and first == last:
            high = mid
        else:
            low = mid
    return high


def bond_matrix(n):
    d = np.diff(np.eye(n), axis=0)
    return d.T @ d


def relaxed_path(n, k, F):
    """Saddles of the moving boundary, joined by downhill flow to minima."""
    lo, top, hi = wells(F)
    bonds = bond_matrix(n)

    def gradient(p):
        return 4 * Eb * p * (p**2 - 1) - F + k * p @ bonds

    saddles, modes = [], []
    for m in range(n):
        p = np.full(n, lo)
        p[:m], p[m] = hi, top
        for _ in range(40):
            hess = np.diag(curvature(p)) + k * bonds
            p = p - np.linalg.solve(hess, gradient(p))
        values, vectors = np.linalg.eigh(np.diag(curvature(p)) + k * bonds)
        assert np.abs(gradient(p)).max() < 1e-10
        assert (values < 0).sum() == 1
        mode = vectors[:, 0] * np.sign(vectors[m, 0])
        saddles.append(p)
        modes.append(mode)
    saddles, modes = np.array(saddles), np.array(modes)
    before, after = saddles - 1e-3 * modes, saddles + 1e-3 * modes
    for _ in range(1500):
        before = before - 0.1 * gradient(before)
        after = after - 0.1 * gradient(after)
    assert np.allclose(before[0], lo, atol=1e-6)
    assert np.allclose(after[-1], hi, atol=1e-6)
    assert np.allclose(after[:-1], before[1:], atol=1e-6)
    start = energy(np.full(n, lo), k, F)
    top_energy = energy(saddles, k, F) - start
    steps = energy(saddles, k, F) - energy(before, k, F)
    return top_energy.max(), steps


# Bounds against the lowest barrier over all paths.
# Grid spacing near 0.05 in p shifts saddle energies by less than 0.01 eV.
spinodal = 8 * Eb / (3 * np.sqrt(3))
p_fine = np.linspace(-1, 0, 200001)
slope = np.gradient(W(p_fine, 0.0), p_fine)
assert abs(slope.max() - spinodal) < 1e-6
for n, points in ((2, 101), (3, 41)):
    for k in (0.1 * Eb, 0.5 * Eb, 2.0 * Eb):
        for F in (0.0, 0.3 * spinodal, 0.6 * spinodal):
            b, w = scales(k, F)
            found = lowest_barrier(n, k, F, points)
            assert b - 0.01 < found < b + w + 0.01

# Relaxed saddles against the same route-free search, finer grid
b0, w0 = scales(k0, F0)
grid2 = lowest_barrier(2, k0, F0, 201)
grid3 = lowest_barrier(3, k0, F0, 61)
assert abs(grid2 - relaxed_path(2, k0, F0)[0]) < 0.003
assert abs(grid3 - relaxed_path(3, k0, F0)[0]) < 0.003

# Length dependence
lengths = (5, 10, 20, 40)
uniform = {n: path_barrier(block_path(n, n, F0), k0, F0) for n in lengths}
sequential = {n: path_barrier(block_path(n, 1, F0), k0, F0) for n in lengths}
relaxed, step_barriers = {}, {}
for n in lengths:
    relaxed[n], step_barriers[n] = relaxed_path(n, k0, F0)
    assert abs(uniform[n] - n * b0) < 1e-9
    assert b0 <= relaxed[n] <= sequential[n] + 1e-9 <= b0 + w0 + 2e-9
    assert abs(relaxed[n] - relaxed[5]) < 1e-6

# Cause: number of cells on top together
blocks = {g: path_barrier(block_path(N0, g, F0), k0, F0)
          for g in (1, 2, 4, 5, 10, 20)}
for g, value in blocks.items():
    assert g * b0 - 1e-9 <= value <= g * b0 + w0 + 1e-9

# Curvatures at the top of the uniform path, and strong coupling at zero field
top0 = wells(F0)[1]
modes0 = np.linalg.eigvalsh(curvature(top0) * np.eye(N0)
                            + k0 * bond_matrix(N0))
formula = curvature(top0) + 4 * k0 * np.sin(
    np.pi * np.arange(N0) / (2 * N0))**2
assert np.allclose(modes0, formula, atol=1e-10)
negative_modes = int((modes0 < 0).sum())
strong = {(2, 1.5): lowest_barrier(2, 1.5 * Eb, 0.0, 201),
          (2, 3.0): lowest_barrier(2, 3.0 * Eb, 0.0, 201),
          (3, 3.0): lowest_barrier(3, 3.0 * Eb, 0.0, 61)}
assert strong[2, 1.5] < 2 * Eb - 0.04
assert abs(strong[2, 3.0] - 2 * Eb) < 0.003
assert strong[3, 3.0] < 3 * Eb - 0.04

# Ring: two boundaries
ring = path_barrier(block_path(N0, 1, F0), k0, F0, ring=True)
assert ring <= b0 + 2 * w0 + 1e-9


def sheet_barrier(length, width):
    """Zero field; cells switch one by one, column after column."""
    sweep, state, best = np.linspace(-1, 1, 201), -np.ones((length, width)), 0
    for i in range(length):
        for j in range(width):
            p = np.tile(state, (len(sweep), 1, 1))
            p[:, i, j] = sweep
            e = W(p, 0.0).sum((1, 2))
            e += 0.5 * k0 * (np.diff(p, axis=1)**2).sum((1, 2))
            e += 0.5 * k0 * (np.diff(p, axis=2)**2).sum((1, 2))
            best = max(best, e.max())
            state[i, j] = 1
    return best


b_zero, w_zero = scales(k0, 0.0)
sheets = {}
for width in (1, 2, 4, 8):
    sheets[width] = sheet_barrier(12, width)
    assert abs(sheets[width] - sheet_barrier(6, width)) < 1e-9
    assert sheets[width] <= b_zero + (width + 1) * w_zero + 1e-9
assert sheets[8] > sheets[4] > sheets[2] > sheets[1]

# Neglected dipole tail: pairs two or more cells apart, side by side
pair = dipole**2 / (4 * np.pi * const.epsilon_0 * eps_r * side**3) / q
gap = np.abs(np.subtract.outer(np.arange(N0), np.arange(N0)))
tail = np.where(gap >= 2, pair / np.maximum(gap, 1)**3, 0.0)


def barrier_with_tail(path):
    e = energy(path, k0, F0) + 0.5 * np.einsum("ti,ij,tj->t", path, tail, path)
    return e.max() - e[0]


seq_tail = barrier_with_tail(block_path(N0, 1, F0))
uni_tail = barrier_with_tail(block_path(N0, N0, F0))
assert seq_tail < uni_tail / 5

# Thermal and quantum estimates for one cell coordinate
inertia = n_oxygen * 16 * const.atomic_mass * (shift_nm * 1e-9)**2
lo0, _, hi0 = wells(F0)
attempt = np.sqrt(curvature(lo0) * q / inertia) / (2 * np.pi)
omega_top = np.sqrt(-curvature(top0) * q / inertia)
crossover = const.hbar * omega_top / (2 * np.pi * const.k)
wigner = 1 + (const.hbar * omega_top / (const.k * T_room))**2 / 24
kT = const.k * T_room / q
well_integral = quad(lambda p: np.exp(-(W(p, F0) - W(lo0, F0)) / kT),
                     -2, top0, points=[lo0])[0]
rate_integral = (np.sqrt(kT * q / (2 * np.pi * inertia))
                 * np.exp(-b0 / kT) / well_integral)
rate_harmonic = attempt * np.exp(-b0 / kT)
assert abs(rate_harmonic / rate_integral - 1) < 0.1
assert crossover < T_room


def waiting_time(barrier, temperature):
    return np.exp(barrier * q / (const.k * temperature)) / attempt


relaxed_zero, _ = relaxed_path(N0, k0, 0.0)
sequential_zero = path_barrier(block_path(N0, 1, 0.0), k0, 0.0)
assert abs(sequential_zero - (Eb + k0)) < 1e-9
penalty = (uniform[N0] - relaxed[N0]) / (kT * np.log(10))
uniform_field = spinodal * q / dipole / 1e8
assert uniform_field > breakdown_MV_cm

print(f"Inputs: Eb = {Eb:.2f} eV, k = {k0:.2f} eV, N = {N0}")
print(f"Cell side {side_nm:.1f} nm, row length {N0*side_nm:.1f} nm")
print(f"Polarization {pol_uC_cm2:.0f} uC/cm2, field {field_MV_cm:.1f} MV/cm")
print(f"Field energy F = {F0:.4f} eV")
print(f"Wells and top: {lo0:.4f}, {hi0:.4f}, {top0:.4f}")
print(f"One-cell barrier b = {b0:.4f} eV")
print(f"Sharp-boundary energy w = {w0:.4f} eV")
print(f"Zero-field w per area = {w_zero*q/side**2*1e3:.1f} mJ/m2")
print(f"Upper bound b + w = {b0+w0:.4f} eV")
print(f"Sufficient length: N > 1 + w/b = {1+w0/b0:.3f}")
for n in lengths:
    print(f"N={n}: uniform {uniform[n]:.4f}, sequential {sequential[n]:.4f}, "
          f"relaxed {relaxed[n]:.4f} eV")
for g, value in blocks.items():
    print(f"Blocks of {g} cells, N={N0}: barrier {value:.4f} eV")
print(f"First step barrier, relaxed: {step_barriers[N0][0]:.4f} eV")
print(f"Mid-row step barrier, relaxed: {step_barriers[N0][N0//2]:.4f} eV")
print(f"Route-free lowest barrier N=2: {grid2:.3f} eV, N=3: {grid3:.3f} eV")
print(f"Negative curvatures at top of uniform path: {negative_modes} of {N0}")
for (n, ratio), value in strong.items():
    print(f"F=0, N={n}, k={ratio:.1f} Eb: lowest {value:.3f} eV, "
          f"uniform {n*Eb:.3f} eV")
print(f"Ring of {N0}, sequential: {ring:.4f} eV, bound {b0+2*w0:.4f} eV")
for width, value in sheets.items():
    print(f"Sheet width {width}, F=0: cell-by-cell barrier {value:.4f} eV")
print(f"Zero field row: sequential {sequential_zero:.4f} eV, "
      f"relaxed {relaxed_zero:.4f} eV")
print(f"Boltzmann penalty of uniform path, 300 K: 10^-{penalty:.0f}")
print(f"Dipole pair energy (permittivity {eps_r:.0f}): {pair:.4f} eV")
print(f"With dipole tail: uniform {uni_tail:.3f}, sequential {seq_tail:.3f} eV")
print(f"Barrierless uniform field: {uniform_field:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown_MV_cm:.1f} MV/cm")
print(f"Moving mass {n_oxygen} O atoms, shift {shift_nm:.2f} nm per unit p")
print(f"Attempt frequency: {attempt/1e12:.1f} THz")
print(f"Tunnelling crossover {crossover:.0f} K, Wigner factor {wigner:.2f}")
print(f"Harmonic/integral rate ratio: {rate_harmonic/rate_integral:.3f}")
print(f"Single-barrier time in field, 300 K: {waiting_time(relaxed[N0],T_room):.1e} s")
print(f"Single-barrier time in field, 358 K: {waiting_time(relaxed[N0],T_hot):.1e} s")
print(f"Single-barrier time, zero field, 300 K: "
      f"{waiting_time(relaxed_zero,T_room):.1e} s")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Inputs: Eb = 0.50 eV, k = 0.05 eV, N = 20
Cell side 0.5 nm, row length 10.0 nm
Polarization 50 uC/cm2, field 2.5 MV/cm
Field energy F = 0.0975 eV
Wells and top: -0.9747, 1.0235, -0.0489
One-cell barrier b = 0.4061 eV
Sharp-boundary energy w = 0.0998 eV
Zero-field w per area = 64.1 mJ/m2
Upper bound b + w = 0.5059 eV
Sufficient length: N > 1 + w/b = 1.246
N=5: uniform 2.0304, sequential 0.4281, relaxed 0.4278 eV
N=10: uniform 4.0608, sequential 0.4281, relaxed 0.4278 eV
N=20: uniform 8.1215, sequential 0.4281, relaxed 0.4278 eV
N=40: uniform 16.2431, sequential 0.4281, relaxed 0.4278 eV
Blocks of 1 cells, N=20: barrier 0.4281 eV
Blocks of 2 cells, N=20: barrier 0.8338 eV
Blocks of 4 cells, N=20: barrier 1.6458 eV
Blocks of 5 cells, N=20: barrier 2.0519 eV
Blocks of 10 cells, N=20: barrier 4.0822 eV
Blocks of 20 cells, N=20: barrier 8.1215 eV
First step barrier, relaxed: 0.4278 eV
Mid-row step barrier, relaxed: 0.3583 eV
Route-free lowest barrier N=2: 0.428 eV, N=3: 0.428 eV
Negative curvatures at top of uniform path: 20 of 20
F=0, N=2, k=1.5 Eb: lowest 0.938 eV, uniform 1.000 eV
F=0, N=2, k=3.0 Eb: lowest 1.000 eV, uniform 1.000 eV
F=0, N=3, k=3.0 Eb: lowest 1.438 eV, uniform 1.500 eV
Ring of 20, sequential: 0.4512 eV, bound 0.6057 eV
Sheet width 1, F=0: cell-by-cell barrier 0.5500 eV
Sheet width 2, F=0: cell-by-cell barrier 0.6757 eV
Sheet width 4, F=0: cell-by-cell barrier 0.9000 eV
Sheet width 8, F=0: cell-by-cell barrier 1.3000 eV
Zero field row: sequential 0.5500 eV, relaxed 0.5494 eV
Boltzmann penalty of uniform path, 300 K: 10^-129
Dipole pair energy (permittivity 30): 0.0584 eV
With dipole tail: uniform 7.932, sequential 0.417 eV
Barrierless uniform field: 19.7 MV/cm
Rough breakdown field: 5.0 MV/cm
Moving mass 4 O atoms, shift 0.03 nm per unit p
Attempt frequency: 12.5 THz
Tunnelling crossover 70 K, Wigner factor 1.09
Harmonic/integral rate ratio: 1.013
Single-barrier time in field, 300 K: 1.2e-06 s
Single-barrier time in field, 358 K: 8.4e-08 s
Single-barrier time, zero field, 300 K: 1.4e-04 s
ALL CHECKS PASSED
```
